# Why alkaline etching frees a cantilever but not an aligned bridge: a program that tests the result

```python
"""
Result under test: with perfectly stable {111} walls on Si(100), every connected
mask opening ends as a pit bounded by {111} walls through its enclosing <110>
rectangle, provided these rectangles lie more than one atomic row apart.
A cantilever (one U-shaped opening) is released; an aligned doubly
clamped bridge (two separate openings) stays attached.
Symbols: L beam length, w beam width, g side opening, R etch rate of (100),
theta misalignment from <110>, a and b distances from a convex mask corner.
Front model: lateral speed R*|sin(2 phi)|, phi = angle of front normal from <110>.
"""
import itertools
import numpy as np
from scipy import constants, ndimage

# ---------- neighbours on one fcc sublattice, axes along <110>, <110>, <001> ----------
# Lateral unit a0/(2 sqrt 2), vertical unit a0/2, with a0 the cubic cell edge.
neighbours = [(2, 0, 0), (-2, 0, 0), (0, 2, 0), (0, -2, 0)]
neighbours += list(itertools.product((-1, 1), repeat=3))
normals = [(s, 0, t) for s in (-1, 1) for t in (-1, 1)]
normals += [(0, s, t) for s in (-1, 1) for t in (-1, 1)]


def inside(vector, normal):
    """True if the neighbour lies in or behind the {111} plane."""
    return np.dot(vector, normal) <= 0


cartesian = np.array(neighbours) * np.array([1 / np.sqrt(8), 1 / np.sqrt(8), 0.5])
assert np.allclose(np.linalg.norm(cartesian, axis=1), 1 / np.sqrt(2))
wall_1, wall_2 = (1, 0, 1), (0, 1, 1)
count_terrace = sum(inside(v, wall_1) for v in neighbours)
count_convex = sum(inside(v, wall_1) and inside(v, wall_2) for v in neighbours)
count_concave = sum(inside(v, wall_1) or inside(v, wall_2) for v in neighbours)
count_100 = sum(v[2] <= 0 for v in neighbours)
assert count_convex < count_terrace < count_concave


def etch_lattice(opening, layers=24):
    """Remove atoms lacking a complete {111} terrace until nothing changes.
    Layer 0 is the inert mask; the layer index increases downward."""
    nx, ny = opening.shape
    z, x, y = np.indices((layers, nx, ny))
    lattice = (x % 2 == (z + 1) % 2) & (y % 2 == (z + 1) % 2)
    solid = np.ones((layers, nx, ny), dtype=bool)
    solid[0] = ~opening
    while True:
        padded = np.pad(solid, 2, constant_values=True)
        shifted = {}
        for dx, dy, dz in neighbours:
            shifted[dx, dy, dz] = padded[2 + dz:2 + dz + layers,
                                         2 + dx:2 + dx + nx, 2 + dy:2 + dy + ny]
        keep = ~lattice
        for normal in normals:
            complete = np.ones_like(solid)
            for v in neighbours:
                if inside(v, normal):
                    complete &= shifted[v]
            keep = keep | complete
        new = solid & keep
        new[0] = solid[0]
        if np.array_equal(new, solid):
            return solid, lattice
        solid = new


def predicted_pits(opening, layers=24):
    """Pits with {111} walls through the enclosing rectangle of each opening."""
    z, x, y = np.indices((layers,) + opening.shape)
    etched = np.zeros(z.shape, dtype=bool)
    labels, _ = ndimage.label(opening)
    for sx, sy in ndimage.find_objects(labels):
        etched |= ((x >= sx.start + z) & (x <= sx.stop - 1 - z)
                   & (y >= sy.start + z) & (y <= sy.stop - 1 - z))
    return etched


outer = np.zeros((80, 60), dtype=bool)
outer[9:70, 9:50] = True
cantilever = outer.copy()
cantilever[9:58, 24:35] = False
bridge = outer.copy()
bridge[9:70, 24:35] = False
slit_bridge = bridge.copy()
slit_bridge[37:42, 24:35] = True

contact = {}
final = {}
for name, opening in (("cantilever", cantilever), ("bridge", bridge),
                      ("slit bridge", slit_bridge)):
    solid, lattice = etch_lattice(opening)
    expected = predicted_pits(opening)
    assert np.array_equal(~solid[1:][lattice[1:]], expected[1:][lattice[1:]]), name
    under_beam = outer & ~opening & lattice[1]
    contact[name] = 100 * solid[1][under_beam].mean()
    final[name] = ~solid & lattice
assert contact["bridge"] == 100
assert contact["cantilever"] == 0 and contact["slit bridge"] == 0

# Wall angle measured on the etched lattice, against the angle of crystal normals.
first_upper = np.where(final["bridge"][1].any(axis=1))[0].min()
first_lower = np.where(final["bridge"][5].any(axis=1))[0].min()
lateral = (first_lower - first_upper) / np.sqrt(8)
angle_lattice = np.degrees(np.arctan2(4 * 0.5, lateral))
angle_normals = np.degrees(np.arccos(1 / np.sqrt(3)))
assert abs(angle_lattice - angle_normals) < 1e-9

# ---------- example inputs: micrometres and minutes, rough rates for hot KOH ----------
L, w, g = 100.0, 20.0, 30.0
R = 1.0
ratio_111 = 0.01
film = 2.0
oxide_rate = 0.008
temperature_C = 80.0
activation_eV = 0.6


# ---------- misaligned bridge: one (100) layer, three of four neighbours needed ----------
def etch_rotated(theta_deg, cell=0.4):
    theta = np.radians(theta_deg)
    half = 85.0
    axis = np.arange(-half, half, cell) + cell / 2
    x, y = np.meshgrid(axis, axis, indexing="ij")
    along = x * np.cos(theta) + y * np.sin(theta)
    across = -x * np.sin(theta) + y * np.cos(theta)
    opened = ((abs(along) < L / 2) & (abs(across) > w / 2)
              & (abs(across) < w / 2 + g))
    beam = (abs(along) < L / 2) & (abs(across) <= w / 2)
    while True:
        p = np.pad(opened, 1).astype(np.int8)
        missing = p[2:, 1:-1] + p[:-2, 1:-1] + p[1:-1, 2:] + p[1:-1, :-2]
        new = opened | (missing >= 2)
        if np.array_equal(new, opened):
            break
        opened = new
    released = bool(opened[beam].all())
    labels, number = ndimage.label(opened)
    gap = 0.0
    if number == 2:
        boxes = sorted(ndimage.find_objects(labels), key=lambda s: s[1].start)
        gap = (boxes[1][1].start - boxes[0][1].stop) * cell
    return released, gap


def ridge_width(theta_deg):
    theta = np.radians(theta_deg)
    return w * np.cos(theta) - L * np.sin(theta)


released_5, gap_5 = etch_rotated(5.0)
assert not released_5 and abs(gap_5 - ridge_width(5.0)) < 1.0  # about two cells
low, high = 5.0, 20.0
assert etch_rotated(high)[0]
for _ in range(7):
    middle = (low + high) / 2
    if etch_rotated(middle)[0]:
        high = middle
    else:
        low = middle
critical_simulated = (low + high) / 2
critical_formula = np.degrees(np.arctan(w / L))
assert abs(critical_simulated - critical_formula) < 1.0  # finite cell size


# ---------- release time: closed form against an upwind front calculation ----------
def release_time(rate):
    return (L ** (2 / 3) + (w / 2) ** (2 / 3)) ** 1.5 / (2 * rate)


def undercut(b, time):
    return np.maximum((2 * R * time) ** (2 / 3) - b ** (2 / 3), 0) ** 1.5


points = 400
b_grid = np.linspace(0, w / 2, points + 1)
db = b_grid[1]
dt = 0.9 * db / (2 * R)
front = np.full(points + 1, L)   # distance of the remaining silicon end from the root
time = 0.0
snapshot_time = L / (2 * R)
tip_simulated = None
while front.max() > 0.005 * L:
    slope = np.diff(front) / db
    front[1:] -= dt * 2 * R * slope / np.sqrt(1 + slope ** 2)
    time += dt
    front[0] = L - 2 * R * time
    front = np.maximum(front, 0)  # stable wall at the clamp
    if tip_simulated is None and time >= snapshot_time:
        tip_simulated = L - front[-1]
tip_formula = undercut(w / 2, snapshot_time)
t_release = release_time(R)
assert abs(tip_simulated - tip_formula) < 1.0   # first-order scheme
assert abs(time / t_release - 1) < 0.02         # grid and arrival threshold

# ---------- sizes of neglected effects ----------
beta = np.radians(angle_normals)
lateral_111 = ratio_111 * R / np.sin(beta)
undercut_111 = lateral_111 * t_release
bridge_time_111 = (w / 2) / lateral_111
film_life = film / oxide_rate
undercut_film_life = lateral_111 * film_life
oxide_loss_two_faces = 2 * oxide_rate * t_release
assert film_life < bridge_time_111 and oxide_loss_two_faces < film
T = constants.convert_temperature(temperature_C, "Celsius", "Kelvin")
k_eV = constants.k / constants.e
rate_change = 100 * (np.exp(activation_eV / k_eV * (1 / T - 1 / (T + 1))) - 1)

print(f"Like neighbours, {{111}} terrace: {count_terrace} of {len(neighbours)}")
print(f"Like neighbours, (100) surface: {count_100}")
print(f"Like neighbours, convex edge: {count_convex}")
print(f"Like neighbours, concave edge: {count_concave}")
print(f"Wall angle from etched lattice: {angle_lattice:.2f} degrees")
for name, value in contact.items():
    print(f"Silicon contact left under {name}: {value:.0f} %")
print(f"Beam length L: {L:.0f} um")
print(f"Beam width w: {w:.0f} um")
print(f"Side opening g: {g:.0f} um")
print(f"SiO2 film thickness: {film:.1f} um")
print(f"Rough (100) etch rate: {R:.1f} um/min")
print(f"Rough rate ratio (111)/(100): {ratio_111:.2f}")
print(f"Rough SiO2 etch rate: {1000 * oxide_rate:.0f} nm/min")
print(f"Bath temperature: {temperature_C:.0f} deg C")
print(f"Rough activation energy: {activation_eV:.1f} eV")
print(f"Final groove depth beside bridge: {g / np.sqrt(2):.1f} um")
print(f"Time for that groove to close: {g / np.sqrt(2) / R:.1f} min")
print(f"Undercut reaches root along edges: {snapshot_time:.1f} min")
print(f"Midline undercut then, formula: {tip_formula:.1f} um")
print(f"Midline undercut then, simulation: {tip_simulated:.1f} um")
print(f"Cantilever release time, formula: {t_release:.1f} min")
print(f"Cantilever nearly released, simulation: {time:.1f} min")
print(f"Release time, corner fronts twice as fast: {release_time(2 * R):.1f} min")
print(f"Ridge width at 1 degree misalignment: {ridge_width(1):.1f} um")
print(f"Ridge width at 5 degrees, formula: {ridge_width(5):.1f} um")
print(f"Ridge width at 5 degrees, simulation: {gap_5:.1f} um")
print(f"Critical misalignment, formula: {critical_formula:.1f} degrees")
print(f"Critical misalignment, simulation: {critical_simulated:.1f} degrees")
print(f"(111) undercut per side at cantilever release: {undercut_111:.2f} um")
print(f"Bridge release time by (111) etching: {bridge_time_111:.0f} min")
print(f"SiO2 film life, one face etched: {film_life:.0f} min")
print(f"(111) undercut per side in film life: {undercut_film_life:.1f} um")
print(f"SiO2 loss at release, two-face bound: {oxide_loss_two_faces:.2f} um")
print(f"Rate change for 1 K warmer bath: {rate_change:.1f} %")
print("done: every assertion held")
```

It prints:

```
Like neighbours, {111} terrace: 9 of 12
Like neighbours, (100) surface: 8
Like neighbours, convex edge: 7
Like neighbours, concave edge: 11
Wall angle from etched lattice: 54.74 degrees
Silicon contact left under cantilever: 0 %
Silicon contact left under bridge: 100 %
Silicon contact left under slit bridge: 0 %
Beam length L: 100 um
Beam width w: 20 um
Side opening g: 30 um
SiO2 film thickness: 2.0 um
Rough (100) etch rate: 1.0 um/min
Rough rate ratio (111)/(100): 0.01
Rough SiO2 etch rate: 8 nm/min
Bath temperature: 80 deg C
Rough activation energy: 0.6 eV
Final groove depth beside bridge: 21.2 um
Time for that groove to close: 21.2 min
Undercut reaches root along edges: 50.0 min
Midline undercut then, formula: 69.5 um
Midline undercut then, simulation: 69.6 um
Cantilever release time, formula: 67.0 min
Cantilever nearly released, simulation: 66.7 min
Release time, corner fronts twice as fast: 33.5 min
Ridge width at 1 degree misalignment: 18.3 um
Ridge width at 5 degrees, formula: 11.2 um
Ridge width at 5 degrees, simulation: 11.6 um
Critical misalignment, formula: 11.3 degrees
Critical misalignment, simulation: 10.9 degrees
(111) undercut per side at cantilever release: 0.82 um
Bridge release time by (111) etching: 816 min
SiO2 film life, one face etched: 250 min
(111) undercut per side in film life: 3.1 um
SiO2 loss at release, two-face bound: 1.07 um
Rate change for 1 K warmer bath: 5.7 %
done: every assertion held
```
